# Critical Thickness for a Second Compound at a Reacting Metal Interface, part 2

A metal A reacts with a material B to form planar layers in the order A|1|2|B. The question is when compound 2 can grow.

Compound $i$ has $a_i$ A atoms and volume $\Omega_i$ per B atom, with $a_2<a_1$. Layer $i$ has thickness $x_i=\Omega_iN_i$, with $N_i$ B atoms per unit area. Its diffusion coefficient is $D_i$, its combined barrier coefficient $\kappa_i$, and $\Delta C_i$ the difference between the equilibrium A concentrations at its faces. With $P_i=D_i\Delta C_i$, $K_i=\kappa_i\Delta C_i$ and $\ell_i=P_i/K_i$, the steady flux of A, in the frame without net B flux, is

$$
J_i=\frac{P_i}{x_i+\ell_i}.
\tag{2}
$$

The layers grow as

$$
\frac{dN_1}{dt}=\frac{J_1-J_2}{a_1-a_2}.
\tag{3}
$$

$$
\frac{dN_2}{dt}
=\frac{a_1}{a_1-a_2}\left(\frac{J_2}{a_2}-\frac{J_1}{a_1}\right).
\tag{4}
$$

Both grow in the window $a_2/a_1<J_2/J_1<1$. While metal remains, layer 2 grows only if

$$
x_1>x_1^*+s\,x_2,\qquad s=\frac{a_2P_1}{a_1P_2},
\tag{6}
$$

$$
x_1^*=\frac{a_2}{a_1}\frac{P_1}{K_2}-\frac{P_1}{K_1}.
\tag{7}
$$

With the parabolic constant $k_i=2\Omega_iP_i/a_i$ and barrier-limited speed $v_i=\Omega_iK_i/a_i$,

$$
x_1^*=\frac{\Omega_2}{\Omega_1}\frac{k_1}{2v_2}-\ell_1,
\qquad \ell_1=\frac{k_1}{2v_1}.
\tag{8}
$$

Layer 1 growing alone from zero thickness, with the same driving range and barriers against B as against compound 2, obeys

$$
\frac{x_1^2}{2}+\ell_1x_1=\frac{k_1t}{2}.
\tag{9}
$$

A metal film of thickness $h$ and atomic volume $\Omega_A$ yields at most

$$
x_{1,\max}=\frac{\Omega_1h}{a_1\Omega_A}.
$$

Once the metal is used up, $J_1=0$ and layer 2, initially negligible, grows as

$$
x_2+\frac{x_2^2}{2\ell_2}=\frac{a_1}{a_1-a_2}v_2t .
\tag{10}
$$

The chemical potentials $\mu_A$ and $\mu_B$ are measured from pure A and pure B, and $g_i$ is the formation free energy per B atom. At 1|2, 2|B and the metastable contact 1|B, $\mu_A$ equals $\mu_{12}=(g_1-g_2)/(a_1-a_2)$, $\mu_{2B}=g_2/a_2$ and $\mu_{1B}=g_1/a_1$. The range $\Delta C_1$ runs from equilibrium with A to equilibrium with compound 2, not with B. Lengths are in nm, times in s and energies per atom in eV unless stated otherwise.

### Thick layers

With ample metal and both layers much thicker than $\ell_i$, the fluxes are $J_i=P_i/x_i$. Put $r=x_2/x_1$ and $\omega=\Omega_2/\Omega_1$. The growth rates give

$$
x_1\frac{dr}{dt}=\frac{dx_2}{dt}-r\frac{dx_1}{dt}
=-\frac{\Omega_1Q(r)}{(a_1-a_2)r x_1},
$$

$$
Q(r)=P_1r^2+(\omega P_1-P_2)r-\omega\frac{a_1}{a_2}P_2 .
$$

The product of the roots of $Q$ is negative, so it has one positive root. Below that root $Q<0$ and $r$ rises; above it $r$ falls. The ratio therefore moves towards the root. At the two edges of the window for joint growth,

$$
Q\!\left(\frac{P_2}{P_1}\right)=-\omega P_2\left(\frac{a_1}{a_2}-1\right)<0,
$$

$$
Q\!\left(\frac{a_1P_2}{a_2P_1}\right)
=\frac{a_1P_2^2}{a_2P_1}\left(\frac{a_1}{a_2}-1\right)>0 .
$$

The root lies between them, so both layers grow there. In this model thick diffusion-controlled layers therefore coexist, and a compound is strictly absent only while barriers still limit its flux. The ratio is at most $a_1P_2/(a_2P_1)$, however, so for $P_2\ll P_1$ layer 2 may stay too thin to notice. The approach can also be slow: in the example below the limiting ratio is 0.54, and the ratio is still about 0.34 when layer 1 is 1.3 µm thick.

### Example: nickel on silicon

Take nickel as A, silicon as B, Ni$_2$Si as compound 1 and NiSi as compound 2, at 573 K. Then $a_1=2$ and $a_2=1$. The other silicides of the phase diagram (Ni$_3$Si, Ni$_{31}$Si$_{12}$, Ni$_3$Si$_2$, NiSi$_2$) are assumed not to form, so the interface equilibria used here are metastable ones. Rough volumes are 0.033 and 0.024 nm$^3$ per Si atom for the compounds and 0.011 nm$^3$ per atom for nickel. The parabolic constants are set to $k_1=20$ and $k_2=10$ nm$^2$/s, as a rough scale. The speeds $v_1=5$ nm/s and $v_2=0.02$ nm/s are round model choices, not measurements.

The lengths are $\ell_1=20/(2\times5)=2$ nm and $\ell_2=10/(2\times0.02)=250$ nm. Equation (8) gives

$$
x_1^*=\frac{0.024}{0.033}\times\frac{20}{2\times0.02}-2
\approx362\ \text{nm}.
$$

A nickel film of about 241 nm is needed to make this much Ni$_2$Si. By (9), which assumes the same driving range against silicon as against NiSi, Ni$_2$Si growing alone would take about 6600 s to reach it.

For a contact film of 10 nm nickel,

$$
x_{1,\max}=\frac{0.033\times10}{2\times0.011}=15\ \text{nm},
$$

far below the threshold. With the same assumption about the driving range, the nickel is used up after

$$
t=\frac{15^2+2\times2\times15}{20}\approx14\ \text{s}.
$$

If a very thin NiSi layer were present at that Ni$_2$Si thickness while nickel remained, it would shrink at about 0.82 nm/s. After the nickel is gone, NiSi grows to a final thickness of 21.8 nm. Equation (10) gives the conversion time

$$
t=\frac{21.8+21.8^2/(2\times250)}{2\times0.02}\approx570\ \text{s}.
$$

### Test with time-dependent diffusion

The threshold was tested by solving the diffusion equations in both layers with moving boundaries, without assuming steady fluxes. The composition range of each compound was 0.1 % of its nickel content, and 30 % of each layer's barrier resistance was placed on its metal side. The other parameters were those of the example, with ample nickel.

The calculation began with 325.5 nm of Ni$_2$Si and 10 nm of NiSi. The NiSi first shrank to about 6.1 nm and then began to grow. At the turning point Ni$_2$Si was 370.6 nm thick. With $s=1.455$, the threshold line (6) predicts 370.5 nm for this NiSi thickness. After 6000 s the NiSi had grown to about 22.5 nm.

The stage without metal was tested in the same way, starting from 15 nm of Ni$_2$Si and 1 nm of NiSi. After 300 s the calculation gave 12.67 nm of NiSi, against 12.68 nm from the integrated growth law with the same initial thickness.

### Storage of metal in the layer

The steady-flux approximation can also be assessed analytically. Consider layer 1 growing alone without barriers, from a fixed face at $X=0$ to a moving face at $X=2\lambda\sqrt{D_1t}$. Let $C_1$ be its concentration of A at the moving face and $S=\Delta C_1/C_1$. The concentration profile is

$$
C=C_1+\Delta C_1\left[1-\frac{\operatorname{erf}\!\left(X/2\sqrt{D_1t}\right)}{\operatorname{erf}\lambda}\right].
$$

At the moving face, $C_1$ times the face velocity equals the arriving flux:

$$
C_1\lambda\sqrt{\frac{D_1}{t}}
=\frac{\Delta C_1}{\sqrt\pi\,\operatorname{erf}\lambda}
\sqrt{\frac{D_1}{t}}\,e^{-\lambda^2},
$$

so $\sqrt\pi\,\lambda e^{\lambda^2}\operatorname{erf}\lambda=S$. For small $\lambda$ the left side is $2\lambda^2(1+2\lambda^2/3)$ to this order, hence $4\lambda^2D_1\approx2SD_1(1-S/3)$. The steady-flux value is $2SD_1$. For an assumed $S=1\,\%$ the parabolic constant is lower by 0.33 %, a negligible change here.

### Coupled exchange between the compounds

Let $m_1$ and $m_2$ be the chemical potentials of A on the two sides of 1|2. The free energy dissipated there per unit area and time is

$$
J_1m_1-J_2m_2-(J_1-J_2)\mu_{12}
=J_1(m_1-\mu_{12})+J_2(\mu_{12}-m_2).
$$

Near equilibrium each force may depend linearly on both fluxes, with equal cross coefficients $R$ by Onsager symmetry. Put $f_1=-\mu_{12}$ and $f_2=\mu_{12}-\mu_{2B}$. For vanishing $x_2$ the total forces obey

$$
f_1=f_1\left(\frac{x_1}{P_1}+\frac1{K_1}\right)J_1+RJ_2,\qquad
f_2=\frac{f_2}{K_2}J_2+RJ_1 .
$$

At the threshold $J_2=(a_2/a_1)J_1$. Divide the first equation by $f_1J_1$ and the second by $f_2J_1$. Both left sides are then $1/J_1$, and equating the right sides gives

$$
x_1=x_1^*+P_1R\left(\frac1{f_2}-\frac{a_2}{a_1f_1}\right).
$$

Dissipation cannot be negative, so $R^2$ cannot exceed the product of the two direct resistances at 1|2. These are at most $f_1/K_1$ and $f_2/K_2$, hence $|R|\le\sqrt{f_1f_2/(K_1K_2)}$.

Rough formation energies of $-1.5$ eV per Si for Ni$_2$Si and $-0.9$ eV for NiSi, used in place of free energies, give $f_1=0.6$ eV and $f_2=0.3$ eV. The limits on $R$ then correspond to thresholds of 321 and 402 nm. The total forces are about 12 and 6 times $k_BT\approx0.05$ eV, so linear response is doubtful. These figures indicate a scale and do not bound the real effect.

### The driving range of the first layer

A rate measured for Ni$_2$Si growing on silicon belongs to the range ending at $\mu_{1B}=-0.75$ eV. The threshold needs the range ending at $\mu_{12}=-0.6$ eV. How much this matters depends on the defect that carries nickel.

For ideally dilute interstitial-like carriers, the concentration is proportional to $e^{\mu_A/k_BT}$. It is already very small at both end points compared with its value at the nickel face. The two ranges differ by about 5 parts in a million.

For ideally dilute vacancy-like carriers, the concentration is proportional to $e^{-\mu_A/k_BT}$, and the range on silicon is larger by

$$
\frac{e^{-\mu_{1B}/k_BT}-1}{e^{-\mu_{12}/k_BT}-1}\approx21 .
$$

If $k_1$ had been measured on silicon, $P_1$ in (7) would have to be reduced by this factor. With $K_2$ and $\ell_1$ held fixed, the threshold falls from 362 to about 15.4 nm. The 10 nm film, which yields 15 nm of Ni$_2$Si, would then be too close to the threshold for these rough inputs to decide the sequence. The factor depends exponentially on the formation energies: with $-1.45$ and $-0.92$ eV it is about 52 and the threshold 5 nm, with $-1.55$ and $-0.88$ eV about 8 and 41 nm. If instead the flux is simply proportional to the gradient of $\mu_A$ with a constant coefficient, the factor is $0.75/0.6=1.25$ and the threshold about 289 nm.

### Nucleation and temperature

Forming NiSi from Ni$_2$Si and silicon releases $0.9-1.5/2=0.15$ eV per Si atom in NiSi, or about $1.0\times10^9$ J/m$^3$. With an assumed excess interface energy of 0.5 J/m$^2$, the nucleus scale $2\sigma/\Delta g$ is about 1.0 nm. Treated as a planar layer of that thickness, the nucleus raises the threshold by $s\times1.0\approx1.5$ nm. This estimate does not give the waiting time for nucleation, which may delay NiSi further.

If $K_2$ has an activation energy 0.2 eV above that of $P_1$, an assumed difference, heating by 50 K lowers $x_1^*$ to about 261 nm with $\ell_1$ fixed. An activation energy below that of $P_1$ would reverse the trend.

### Comparison with real contacts

In thin nickel films on silicon, Ni$_2$Si commonly grows first near this temperature and NiSi follows, broadly the sequence of the model. That agreement does not establish the value of 362 nm, nor that an interface barrier is the cause. Since $x_1^*+\ell_1=s\ell_2$, the large threshold of the example comes from $\ell_2=250$ nm, which makes the growth of NiSi in (10) almost linear in time. NiSi growth in real films is usually reported as close to parabolic, which points to a much shorter $\ell_2$. With $\ell_2=10$ nm and the same $k_1$, $k_2$ and $\ell_1$, the threshold is only 12.5 nm, or about 8 nm of nickel. Slow diffusion through NiSi or delayed nucleation can also keep it from being seen early. The threshold plus $\ell_1$ is inversely proportional to $v_2$, for which no typical value is claimed here; halving $v_2$ alone would double that sum. Real films also contain grain boundaries, stress, impurities and sometimes other nickel silicides, so neither planar layers nor constant coefficients are assured. Of the effects sized above, the driving range moves the number most, by a factor of about 20 in the vacancy-like case with the rough energies used. In the model, a nickel film too thin to reach the threshold only delays NiSi: with silicon in excess and continued heating, NiSi can still grow once the nickel is used up. In real films of a few nanometres or less, interface energies and competing silicides, which the model omits, may change this sequence. To choose a film thickness that decides whether NiSi can grow before then, one needs $P_1$, $K_1$ and $K_2$ determined with both silicides present, at the process temperature and for the film's own microstructure. The full set of values is in the numerical output below.

## Calculated quantities

```
Temperature: 573 K
Volume per Si, Ni2Si: 0.033 nm^3
Volume per Si, NiSi: 0.024 nm^3
Volume per Ni, metal: 0.011 nm^3
Formation energy per Si, Ni2Si: -1.5 eV
Formation energy per Si, NiSi: -0.9 eV
Parabolic constant x^2/t, Ni2Si: 20 nm^2/s
Parabolic constant x^2/t, NiSi: 10 nm^2/s
Barrier-limited speed, Ni2Si: 5 nm/s
Barrier-limited speed, NiSi: 0.02 nm/s
mu_Ni at Ni2Si|NiSi: -0.6 eV
mu_Ni at Ni2Si|Si (metastable): -0.75 eV
mu_Ni at NiSi|Si: -0.9 eV
P1: 606.1 1/(nm s)
P2: 208.3 1/(nm s)
K1: 303 1/(nm^2 s)
K2: 0.8333 1/(nm^2 s)
Crossover length l1: 2 nm
Crossover length l2: 250 nm
Critical Ni2Si thickness x1*: 361.6 nm
Ni film that yields x1*: 241.1 nm
Time for Ni2Si alone to reach x1*: 6611 s
Threshold slope per nm of NiSi: 1.455 nm/nm
Simulation: starting Ni2Si: 325.5 nm
Simulation: starting NiSi: 10 nm
Simulation: NiSi at turning point: 6.066 nm
Simulation: Ni2Si at turning point: 370.59 nm
Formula: Ni2Si at turning point: 370.46 nm
Simulation: NiSi after 6000 s: 22.55 nm
Example Ni film: 10 nm
Largest Ni2Si thickness from film: 15 nm
Time to consume the Ni film: 14.25 s
Shrink speed of thin NiSi at that Ni2Si thickness: 0.8156 nm/s
Final NiSi thickness from film: 21.82 nm
Time to convert Ni2Si to NiSi: 569.3 s
No-metal test: NiSi simulated at 300 s: 12.67 nm
No-metal test: NiSi from formula at 300 s: 12.68 nm
Assumed composition width DeltaC1/C1: 1 %
Storage change of parabolic constant: -0.332 %
Cross coupling, lowest x1*: 321.2 nm
Cross coupling, highest x1*: 402.1 nm
Range ratio (Si/NiSi neighbour) minus 1, interstitial-like: 5.03e-06 (no unit)
Range ratio (Si/NiSi neighbour), vacancy-like: 20.86 (no unit)
x1* if P1 was inferred on Si, vacancy-like: 15.43 nm
Assumed excess interface energy: 0.5 J/m^2
Nucleus size scale: 0.999 nm
Threshold shift from nucleus: 1.45 nm
Assumed activation gap, K2 minus P1: 0.2 eV
x1* at 50 K higher temperature: 260.7 nm
```
